# Lattice mismatch and six-to-seven matching of GaN on sapphire: a program that tests the result

```python
# Result under test: c-plane GaN turned by 30 degrees on c-plane sapphire has
# mismatch f = sqrt(3)*a_g/a_s - 1 (about 16 percent), and six GaN periods
# match seven reduced periods b = a_s/sqrt(3) with residual (6 f - 1)/7.
# a_g, a_s: in-plane lattice constants of GaN and sapphire, in nm.
# D: mean distance between unpaired substrate sites along a GaN row that
# lies on a row of reduced sites; it is not a density over the interface.
# Lattice data and expansion coefficients are rough typical input values.
import numpy as np

a_g, a_s = 0.3189, 0.4758
z_al, x_o = 0.352, 0.306          # internal coordinates of Al and O
alpha_g, alpha_s = 5.6e-6, 7.5e-6  # mean in-plane expansion, 1/K
T_room, T_growth = 300.0, 1300.0

b = a_s / np.sqrt(3)
f = a_g / b - 1
coherent = b / a_g - 1
hexagonal = np.array([[1.0, 0.0], [-0.5, np.sqrt(3) / 2]])


def lattice(period, angle_deg, n_max):
    """All nonzero vectors of a triangular lattice with small indices."""
    t = np.radians(angle_deg)
    turn = np.array([[np.cos(t), np.sin(t)], [-np.sin(t), np.cos(t)]])
    n = np.arange(-n_max, n_max + 1)
    ij = np.array([(i, j) for i in n for j in n if (i, j) != (0, 0)])
    return period * ij @ hexagonal @ turn


def six_neighbours(sites, origin):
    """Vectors to the six nearest periodic sites in the sapphire plane."""
    out = []
    for s in sites:
        for i in range(-2, 3):
            for j in range(-2, 3):
                v = (np.array(s) + [i, j] - origin) @ hexagonal * a_s
                if np.linalg.norm(v) > 1e-9:
                    out.append(v)
    out.sort(key=np.linalg.norm)
    return np.array(out[:6])


def check_reduced(vectors):
    lengths = np.linalg.norm(vectors, axis=1)
    angles = np.degrees(np.arctan2(vectors[:, 1], vectors[:, 0])) % 60
    assert np.allclose(lengths, b, rtol=1e-10)
    assert np.allclose(angles, 30, atol=1e-8)


# Aluminium sites from the rhombohedral structure in hexagonal axes
centres = [(0, 0, 0), (2 / 3, 1 / 3, 1 / 3), (1 / 3, 2 / 3, 2 / 3)]
al = []
for cx, cy, cz in centres:
    for h in (z_al, -z_al, z_al + 0.5, -z_al + 0.5):
        al.append(((h + cz) % 1, round(3 * cx), round(3 * cy)))
al.sort()
columns = sorted({(p[1], p[2]) for p in al})
al_sites = [(i / 3, j / 3) for i, j in columns]
check_reduced(six_neighbours(al_sites, np.array(al_sites[0])))
filled = []
for k in range(1, 12, 2):
    low, high = al[k], al[(k + 1) % 12]
    assert (high[0] - low[0]) % 1 < 0.06
    filled.append(len({low[1:], high[1:]}))
assert set(filled) == {2} and len(columns) == 3


# Oxygen layer: ideal close packing, then the actual coordinate
def oxygen(x):
    return six_neighbours([(x, 0), (0, x), (-x, -x)], np.array([x, 0]))


check_reduced(oxygen(1 / 3))
oo = np.linalg.norm(oxygen(x_o), axis=1)
o_shift = abs(1 / 3 - x_o) * a_s


# Exhaustive search for the shortest pair of nearly equal vectors
def shortest_match(substrate, film, tolerance):
    gap = np.linalg.norm(substrate[:, None] - film[None], axis=2)
    size = np.linalg.norm(substrate, axis=1)
    i, j = np.where(gap < tolerance * size[:, None])
    k = np.argmin(size[i])
    return size[i[k]], np.linalg.norm(film[j[k]])


film = lattice(a_g, 30, 14)
site_len, film_len = shortest_match(lattice(b, 30, 14), film, 0.006)
assert np.isclose(site_len, 7 * b) and np.isclose(film_len, 6 * a_g)
residual = film_len / site_len - 1
assert np.isclose(residual, (6 * f - 1) / 7, rtol=1e-9)
true_sapphire = lattice(a_s, 0, 12)
cell_s, cell_g = shortest_match(true_sapphire, film, 0.006)
assert np.isclose(cell_s, 7 * a_s)
assert np.isclose(cell_g, 6 * np.sqrt(3) * a_g)
n_cells_s = round((cell_s / a_s) ** 2)
n_cells_g = round((cell_g / a_g) ** 2)

# True sapphire repeat along the GaN row, from the lattice itself
row = np.array([np.cos(np.pi / 6), np.sin(np.pi / 6)])
across = true_sapphire @ np.array([-row[1], row[0]])
along = true_sapphire @ row
on_row = along[(abs(across) < 1e-9) & (along > 0)]
true_repeat = on_row.min()
assert np.isclose(true_repeat, 3 * b)
assert not np.any(np.isclose(on_row, 7 * b))

# Which longer pair of whole numbers first beats six to seven?
better = None
for n in range(1, 60):
    m = max(1, round(n * a_g / b))
    error = abs(n * a_g / (m * b) - 1)
    if error < abs(residual) * (1 - 1e-9):
        better = (n, m, n * a_g / (m * b) - 1)
        break
assert better is not None and better[0] > 6


# One GaN row lying on a substrate row: pair each GaN site with the nearest
# site of that row and find the omitted ones
def blocks(film_period, site_period):
    n = np.arange(200000)
    partner = np.rint(n * film_period / site_period).astype(int)
    skips = np.where(np.diff(partner) == 2)[0]
    return np.diff(skips)


block = blocks(a_g, b)
D = a_g * b / (a_g - b)
fraction_six = np.mean(block == 6)
assert set(block) == {6, 7}
assert abs(block.mean() * a_g / D - 1) < 1e-3   # finite row length
assert abs(fraction_six - (7 - 1 / f)) < 1e-3

# Thermal changes from explicitly expanded lattices
dT = T_growth - T_room
hot_g, hot_s = a_g * (1 + alpha_g * dT), a_s * (1 + alpha_s * dT)
hot_b = hot_s / np.sqrt(3)
f_hot = hot_g / hot_b - 1
residual_hot = 6 * hot_g / (7 * hot_b) - 1
linear_change = (1 + f) * (alpha_g - alpha_s) * dT
assert abs((f_hot - f) / linear_change - 1) < 0.02  # second order in dT
cooled_film = hot_g * a_s / hot_s
cooling_strain = cooled_film / a_g - 1
assert abs(cooling_strain / ((alpha_g - alpha_s) * dT) - 1) < 0.02
D_hot = blocks(hot_g, hot_b).mean() * hot_g
assert abs(D_hot / (hot_g / f_hot) - 1) < 1e-3

digit = 0.0001
f_digit = (a_g + digit) / b - 1 - f
assert 0.155 < f < 0.165 and abs(residual) < 0.006


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("GaN lattice constant a_g", a_g, "nm")
show("sapphire lattice constant a_s", a_s, "nm")
show("reduced sapphire period b", b, "nm", 5)
show("difference a_g - b", a_g - b, "nm", 5)
show("rotated mismatch f, relative to b", 100 * f, "%", 2)
show("coherent film strain, relative to a_g", 100 * coherent, "%", 2)
show("unrotated mismatch", 100 * (a_g / a_s - 1), "%", 2)
print("Al sites filled per double layer:", filled[0], "of", len(columns))
show("six GaN periods", 6 * a_g, "nm")
show("seven reduced periods", 7 * b, "nm")
show("length gap 6 a_g - 7 b", 6 * a_g - 7 * b, "nm", 5)
show("6:7 residual, relative to 7 b", 100 * residual, "%", 3)
show("GaN strain to force 6:7", 100 * (7 * b / (6 * a_g) - 1), "%", 3)
show("mismatch for exact 6:7", 100 / 6, "%", 2)
show("5:6 residual", 100 * (5 * a_g / (6 * b) - 1), "%", 2)
show("7:8 residual", 100 * (7 * a_g / (8 * b) - 1), "%", 2)
print(f"first better pair: {better[0]}:{better[1]} (GaN:reduced)")
show("residual of that pair", 100 * better[2], "%", 3)
show("unrotated 3:2 residual", 100 * (3 * a_g / (2 * a_s) - 1), "%", 2)
show("mean unpaired-site spacing D", D, "nm", 3)
show("D in GaN periods", D / a_g, "periods", 3)
show("D in reduced periods", D / b, "periods", 3)
show("fraction of 6:7 blocks", 100 * fraction_six, "%", 1)
show("fraction of 7:8 blocks", 100 * (1 - fraction_six), "%", 1)
show("true sapphire repeat along row", true_repeat, "nm")
show("near-common cell edge, sapphire", cell_s, "nm")
show("near-common cell edge, GaN", cell_g, "nm")
print("surface cells in it, sapphire and GaN:", n_cells_s, n_cells_g)
show("room temperature", T_room, "K", 0)
show("growth temperature", T_growth, "K", 0)
show("GaN expansion coefficient", 1e6 * alpha_g, "1e-6/K", 1)
show("sapphire expansion coefficient", 1e6 * alpha_s, "1e-6/K", 1)
show("mismatch at growth", 100 * f_hot, "%", 2)
show("mismatch change on heating", 100 * (f_hot - f), "points", 3)
show("6:7 residual at growth", 100 * residual_hot, "%", 3)
show("D at growth", D_hot, "nm", 3)
show("film strain after cooling", 100 * cooling_strain, "%", 3)
show("Al internal coordinate z", z_al, "(fraction of c)", 3)
show("O internal coordinate x", x_o, "(fraction of a_s)", 3)
show("shortest in-layer O-O distance", oo.min(), "nm")
show("longest of six O-O distances", oo.max(), "nm")
show("O displacement from ideal site", o_shift, "nm", 5)
show("O displacement / 6:7 length gap", o_shift / abs(6 * a_g - 7 * b),
     "(ratio)", 2)
show("test change of a_g", digit, "nm", 4)
show("resulting change of f", 100 * f_digit, "points", 3)
print("all good")
```

Output:

```
GaN lattice constant a_g: 0.3189 nm
sapphire lattice constant a_s: 0.4758 nm
reduced sapphire period b: 0.27470 nm
difference a_g - b: 0.04420 nm
rotated mismatch f, relative to b: 16.09 %
coherent film strain, relative to a_g: -13.86 %
unrotated mismatch: -32.98 %
Al sites filled per double layer: 2 of 3
six GaN periods: 1.9134 nm
seven reduced periods: 1.9229 nm
length gap 6 a_g - 7 b: -0.00952 nm
6:7 residual, relative to 7 b: -0.495 %
GaN strain to force 6:7: 0.498 %
mismatch for exact 6:7: 16.67 %
5:6 residual: -3.26 %
7:8 residual: 1.58 %
first better pair: 19:22 (GaN:reduced)
residual of that pair: 0.259 %
unrotated 3:2 residual: 0.54 %
mean unpaired-site spacing D: 1.982 nm
D in GaN periods: 6.215 periods
D in reduced periods: 7.215 periods
fraction of 6:7 blocks: 78.5 %
fraction of 7:8 blocks: 21.5 %
true sapphire repeat along row: 0.8241 nm
near-common cell edge, sapphire: 3.3306 nm
near-common cell edge, GaN: 3.3141 nm
surface cells in it, sapphire and GaN: 49 108
room temperature: 300 K
growth temperature: 1300 K
GaN expansion coefficient: 5.6 1e-6/K
sapphire expansion coefficient: 7.5 1e-6/K
mismatch at growth: 15.87 %
mismatch change on heating: -0.219 points
6:7 residual at growth: -0.683 %
D at growth: 2.021 nm
film strain after cooling: -0.189 %
Al internal coordinate z: 0.352 (fraction of c)
O internal coordinate x: 0.306 (fraction of a_s)
shortest in-layer O-O distance: 0.2522 nm
longest of six O-O distances: 0.2866 nm
O displacement from ideal site: 0.01301 nm
O displacement / 6:7 length gap: 1.37 (ratio)
test change of a_g: 0.0001 nm
resulting change of f: 0.036 points
all good
```
